# Comment: Does Hydrostatic Pressure Leave Dislocations Unforced?

The argument under review concerns an encapsulated aluminium interconnect line that is heated and, being held by stiffer surroundings, goes into compression. It runs as follows.

1. Dislocations move on their glide planes, driven by the resolved shear stress.
2. A hydrostatic pressure has no shear component on any plane.
3. Therefore a hydrostatic pressure exerts no force on any dislocation.
4. Therefore the pressure may be dropped from the analysis of plasticity in the line, and only the differences between the principal stresses need be kept.

Step 2 is correct, and step 1 is a fair description of glide. The question is whether step 3 follows from them. To decide it, one needs the whole force on a dislocation line, and not just the component that step 1 mentions.

**The force on a line in a given stress**

Let $\boldsymbol\xi$ be the unit tangent of a straight dislocation. Its Burgers vector is $\mathbf b=\oint d\mathbf u$, taken right-handed about $\boldsymbol\xi$, where $\mathbf u$ is the displacement. The applied stress $\sigma$ is uniform, positive in tension, and the medium is linearly elastic.

Represent the dislocation by a cut surface ending on the line. With $\mathbf n$ the normal pointing from the negative to the positive face, the displacement jumps by $\mathbf u^+-\mathbf u^-=\mathbf b$. Let the line move so that the cut gains an area $dA$, while the tractions on the outer surface $S$ are held fixed. Write $\delta\mathbf u$, $\delta e_{ij}$ and $\delta\sigma_{ij}$ for the resulting changes in displacement, elastic strain and stress. Since $\partial_j\sigma_{ij}=0$, the divergence theorem applied to the cut body gives

$$\int_V\sigma_{ij}\,\delta e_{ij}\,dV=\oint_S\sigma_{ij}n_j\,\delta u_i\,dS-\sigma_{ij}n_jb_i\,dA .$$

The minus sign arises because the outward normal of the material is $-\mathbf n$ on the positive face and $+\mathbf n$ on the negative face.

The left side vanishes. By the symmetry of the elastic constants it equals $\int\varepsilon_{ij}\,\delta\sigma_{ij}\,dV$, where $\varepsilon_{ij}$ is the strain due to the loads. That strain derives from a continuous displacement, while $\delta\sigma$ is in equilibrium and has no traction on $S$, so a second use of the divergence theorem gives zero. The left side is also the change in the interaction energy between the load field and the dislocation field. The loads therefore do the work

$$\delta W=(\sigma\mathbf b)\cdot\mathbf n\,dA ,$$

and none of it is stored as interaction energy. The change in the dislocation's own energy is a separate matter, which near a surface gives the image force.

If a length $L$ of line moves by $\delta\mathbf r$, the added area is $\mathbf n\,dA=L\,\boldsymbol\xi\times\delta\mathbf r$. Cyclic permutation of the triple product then gives

$$\delta W=L\,(\sigma\mathbf b)\cdot(\boldsymbol\xi\times\delta\mathbf r)=L\,[(\sigma\mathbf b)\times\boldsymbol\xi]\cdot\delta\mathbf r ,$$

from which the Peach-Koehler force per length is read off:

$$\frac{\mathbf F}{L}=(\sigma\mathbf b)\times\boldsymbol\xi .$$

Take $z$ along the line, $y$ normal to the glide plane and $x$ along the glide direction. For an edge dislocation with $\mathbf b=b\hat{\mathbf x}$,

$$\frac{F_x}{L}=\sigma_{xy}b,\qquad \frac{F_y}{L}=-\sigma_{xx}b .$$

The first component is the resolved shear of step 1. The second points out of the glide plane and drives climb. It is set by the normal stress along the Burgers vector, which step 1 does not mention.

**What pressure does**

Now set $\sigma=-pI$, with $p>0$ in compression. Let $\theta$ be the angle between $\mathbf b$ and the line, so that $\mathbf b=b(\sin\theta\,\hat{\mathbf x}+\cos\theta\,\hat{\mathbf z})$. Since $\hat{\mathbf x}\times\hat{\mathbf z}=-\hat{\mathbf y}$ and $\hat{\mathbf z}\times\hat{\mathbf z}=0$,

$$\frac{\mathbf F}{L}=-p\,\mathbf b\times\hat{\mathbf z}=p\,b\sin\theta\;\hat{\mathbf y}.$$

The glide component is zero for every $\theta$, as the argument says. The climb component is zero for a pure screw only. For an edge it has the full value $pb$. Step 3 has taken the vanishing of one component for the vanishing of the vector.

For the line, take rough typical values: $p=200$ MPa and a lattice parameter $a=0.405$ nm, so that $b=a/\sqrt2=0.2864$ nm. Because 1 GPa·nm is 1 N/m, the edge force is $0.200\times0.2864=0.0573$ N/m, or 57.3 mN/m.

This can be tested without the swept-area argument. The force also follows from the contour integral of Eshelby's energy-momentum tensor,

$$\frac{F_k}{L}=\oint(w\,n_k-\sigma_{ij}n_j\,\partial_ku_i)\,ds ,$$

where $w$ is the elastic energy density and the fields are the total ones, those of the dislocation included. It was evaluated on a circle of radius 5 nm, placed off-centre around the line, with shear modulus 26 GPa and Poisson ratio 0.345. At $p=200$ MPa the climb force came out as 57.28, 49.60, 28.64 and 0.00 mN/m for $\theta=90°$, $60°$, $30°$ and $0°$, in agreement with $pb\sin\theta$. The glide force was zero in all four cases.

The sign has a simple meaning. With these conventions the extra half-plane of the edge lies at $y>0$, and the force points towards $+y$, so compression pushes the half-plane to shrink. A climb by $h$ removes a slab of thickness $b$ and volume $bLh$, which holds $bLh/\Omega$ atoms, where $\Omega=a^3/4=0.0166$ nm³ is the atomic volume. The work $pb\,Lh$ shared among these atoms is $p\Omega$ each, here 0.0207 eV. The pressure does work because climb changes the volume occupied by the lattice. Glide leaves that volume unchanged, which is why pressure is absent from the resolved shear.

**A possible rejoinder: where do the atoms go?**

The argument could be defended in a weaker form. Climb needs vacancies, and if the removed atoms are put back elsewhere in the same compressed body, the volume gained at the dislocation is lost again. On this view the mechanical force exists but has no effect. The rejoinder is partly right, and the free energy shows which part.

Consider a crystal with $M$ lattice sites, of which $n$ are vacant. Let $E_f$ be the vacancy formation energy and $V_{rel}$ the volume change when the atoms around a vacancy relax. Up to a constant, and for dilute vacancies,

$$G(M,n)=nE_f+p\,(M\Omega+nV_{rel})-kT\ln\binom{M}{n}.$$

When the dislocation absorbs one vacancy, a site disappears together with the vacancy, and the number of atoms $M-n$ is unchanged. The energy released is $G(M,n)-G(M-1,n-1)$. The binomial coefficients have the ratio $M/n=1/c$, where $c$ is the vacancy site fraction. With the formation volume $V_f=\Omega+V_{rel}$,

$$G(M,n)-G(M-1,n-1)=E_f+pV_f+kT\ln c .$$

At zero pressure this vanishes for $c_0=e^{-E_f/kT}$, so that $E_f=-kT\ln c_0$. Unit advance of unit length of line absorbs $b/\Omega$ vacancies. The total climb force per length, positive when the half-plane shrinks, is therefore

$$f=\frac b\Omega\left[pV_f+kT\ln\frac c{c_0}\right]=pb+\frac b\Omega\left[pV_{rel}+kT\ln\frac c{c_0}\right].$$

The first term on the right is the Peach-Koehler force. The bracket is the chemical part, and it depends on how the vacancies are supplied. Three cases matter for the line. I take $T=500$ K, $kT=0.0431$ eV, $E_f=0.67$ eV and $V_{rel}=-0.35\,\Omega$, again rough typical values, which give $c_0=1.76\times10^{-7}$.

*Just after loading.* Suppose that the vacancies had reached $c_0$ at 500 K before the pressure came, and have not yet responded to it. Then $c=c_0$ and $f=pb\,V_f/\Omega=0.65\times57.3=37.2$ mN/m. This is less than $pb$ because destroying a vacancy also removes its inward relaxation, which costs work against the pressure. A line heated so fast that its vacancies cannot follow starts instead with the fewer vacancies of the colder metal. With the zero-pressure content of 450 K, $3.1\times10^{-8}$, the same formula gives $f=-168$ mN/m, and the half-plane grows at first. This is a limiting value: with the dislocation spacing and diffusivity used below, the vacancies adjust in about 0.03 s at 500 K, so it needs heating well above $10^4$ K/s. If the line is heated from 450 K at 10 K/s while the pressure builds up evenly, the force on reaching 500 K is only about $-1$ mN/m.

*Equilibrium with boundaries that carry the same pressure.* Such a boundary makes a vacancy by taking an atom from the interior and adding it as a new site, so $(M,n)\to(M+1,n+1)$. This is the reverse of absorption at the dislocation. Equilibrium requires $E_f+pV_f+kT\ln c=0$, or

$$c_p=c_0\,e^{-pV_f/kT}.$$

With $pV_f=0.0135$ eV this is $1.29\times10^{-7}$, and the total force is zero. Here the rejoinder is right: the mechanical force $pb$ is still present, and the chemical part balances it.

*Equilibrium with a traction-free surface.* Suppose the passivation has an opening where atoms can leave the compressed metal and collect as a hillock. An atom placed there does no work against the pressure and adds no site to the compressed region, so $M$ stays fixed and $n\to n+1$. The condition is now $E_f+pV_{rel}+kT\ln c=0$, or

$$c_{free}=c_0\,e^{-pV_{rel}/kT}.$$

This equals $2.09\times10^{-7}$, above $c_0$ because $V_{rel}$ is negative. Inserted into $f$, it makes the chemical bracket vanish and leaves $f=pb=57.3$ mN/m. The mechanical force then acts undiminished. The surface energy of the hillock and the non-uniform stress near the opening are left out.

The general form $f=(b/\Omega)\,kT\ln(c/c_p)$ follows from the definition of $c_p$. It also shows that the pressure alone does not fix the direction of climb: if the vacancy content falls below $c_p$, the half-plane grows in spite of the compression.

**How far and how fast**

Suppose first that the line is closed and that each edge dislocation draws on a cylinder of radius $R=250$ nm, with no other source or sink of vacancies, and that $c=c_0$ at the start. Climb ends when $c$ has fallen from $c_0$ to $c_p$. The vacancies absorbed, $(c_0-c_p)\,\pi R^2L/\Omega$, must equal $bLh/\Omega$, so

$$h=\frac{\pi R^2(c_0-c_p)}{b}=\frac{1.96\times10^5\ \text{nm}^2\times4.74\times10^{-8}}{0.2864\ \text{nm}}=0.032\ \text{nm}.$$

This is an average advance along the line of about a ninth of $b$. The vacancies are too few to carry the climb further. If the line starts with fewer vacancies than $c_p$, as after fast heating, the climb is reversed, but its size is then at most $\pi R^2c_p/b=0.09$ nm. In a closed line the conclusion of step 4 thus survives for climb under constant pressure, though for a reason other than the one given: the force is balanced, not absent.

Now open the line, and let the traction-free surface hold $c=c_{free}$ at $r=R$. Assume that the dislocation is an ideal sink, so that $c=c_p$ at a capture radius $r_c=2b=0.573$ nm. Steady diffusion obeys $d(r\,dc/dr)/dr=0$, so $r\,dc/dr$ is a constant, and integration from $r_c$ to $R$ gives

$$r\frac{dc}{dr}=\frac{c_{free}-c_p}{\ln(R/r_c)}.$$

The number of vacancies arriving per time and length is $2\pi r(D_v/\Omega)\,dc/dr$, where $D_v$ is the vacancy diffusivity. Division by $b/\Omega$ gives the climb speed

$$v=\frac{2\pi D_v\,(c_{free}-c_p)}{b\,\ln(R/r_c)} .$$

With a prefactor of 0.1 cm²/s and a migration energy of 0.62 eV, $D_v=5.63\times10^{-8}$ cm²/s, or $5.63\times10^6$ nm²/s. Then

$$v=\frac{2\pi\times5.63\times10^6\times7.97\times10^{-8}}{0.2864\times6.08}\ \text{nm/s}=1.6\ \text{nm/s},$$

and a climb of 100 nm at this constant speed takes about 62 s. The diffusion time $R^2/D_v$ is 0.011 s, so the steady profile is well justified.

The role of the mechanical force is clearest at low pressure. The concentration difference can be written

$$c_{free}-c_p=c_p\left(e^{p\Omega/kT}-1\right)\approx c_0\,\frac{p\Omega}{kT},$$

where the last form holds to leading order in $p$. The speed is then proportional to $pb$, the force that step 3 sets to zero. Here $p\Omega/kT=0.48$, and the linear form overestimates the full expression by about 6 %.

Reversing the sign of $p$ describes a line in tension with a void as its traction-free surface, provided the void is large enough for its surface energy to be neglected. The half-planes now grow and emit vacancies. At the same temperature and the same magnitude of stress, the difference $c_{free}-c_p$ changes from $+0.45\,c_0$ to $-0.52\,c_0$, which gives about 1.9 nm/s in the opposite direction. The mechanical force is equal and opposite, but the speed is larger. With a surface energy of 1 J/m², this order is reversed for voids smaller than about 60 nm in radius. With $\alpha=|p|V_f/kT$ and $\beta=|p||V_{rel}|/kT$, the size of the difference is $c_0(e^{\beta}-e^{-\alpha})$ in compression and $c_0(e^{\alpha}-e^{-\beta})$ in tension. The second exceeds the first by $2c_0(\cosh\alpha-\cosh\beta)$, which is positive because $V_f$ is larger than $|V_{rel}|$ here.

Temperature decides whether any of this matters. At 300 K, with the pressure held at 200 MPa, the same formula gives $5.6\times10^{-9}$ nm/s, and 100 nm would take some $10^{10}$ s. The climb force $pb$ has not changed. In this model, which allows diffusion through the lattice only, neglecting climb at room temperature is a statement about kinetics.

**Comparison with a real line**

A pressure of a few hundred MPa is a plausible size for a passivated aluminium line during heating, provided the line was free of stress at a lower temperature. In a rigid enclosure with an expansion mismatch of $2\times10^{-5}$ per K, 200 MPa needs a rise of about 44 K above that temperature. This is a lower bound, because real passivation yields elastically. For a long circular line held along its axis in an elastic matrix, with the same mismatch, the rise is about 75 K for a matrix shear modulus of 100 GPa (a stiff nitride) and about 130 K for 31 GPa (oxide). A line that is stress-free only at a passivation temperature above 500 K is still in tension at 500 K. The value of 500 K itself lies within the range of process anneals. The assumed spacing corresponds to about $5\times10^8$ dislocations per cm². Several idealizations need a size.

The principal stresses in a real line are not equal. As an illustration, take $-230$, $-200$ and $-170$ MPa along the line, across it and normal to the film, with a (111) film plane and the line along $[1\bar10]$. The mean is unchanged. For edge dislocations on the twelve slip systems the largest glide force is then 5.8 mN/m, a resolved shear of 20 MPa, while the climb force ranges from 52 to 66 mN/m. For these numbers, the part of the stress that step 4 keeps gives a glide force about ten times smaller than the climb force it drops. The ratio depends on the stiffness of the enclosure. In the elastic model of a circular line it is again about ten for a matrix shear modulus of 100 GPa. For oxide the stresses before any yielding are about $-290$ MPa along the line and $-155$ MPa across it, the largest glide force is about 15 mN/m, and the ratio is only about four. This does not mean that climb is faster. Glide needs no diffusion, and if obstacles are weak it may come first.

Of the corrections to the speed estimated here, the largest comes from the position of the outlet. I assumed a vacancy supply all around the cylinder, whereas a real opening lies somewhere along the line. Take a segment of length $\ell=1$ µm at a distance $s=1$ µm from the opening, and for simplicity let it lie along the interconnect. In the orientation used above, edge dislocations of the slip systems lie at 30° or more to that direction, so this is only an estimate. Diffusion along the interconnect adds a resistance $s/(\pi R^2)$ to the radial one, $\ln(R/r_c)/(2\pi\ell)$. Their ratio is $2s\ell/[R^2\ln(R/r_c)]\approx5$, so lattice diffusion alone would make the climb about six times slower if this segment were the only sink and could be treated as a point. With $s$ measured to its near end and the uptake spread along its length, the factor is between seven and eight. Other dislocations between it and the opening take up vacancies on the way. At the assumed density, and with $s$ again measured to the near end, a steady balance between diffusion along the line and radial uptake gives a slowing of roughly 25 times, slightly more if the line continues behind the segment than if it ends there. Grain boundaries and interfaces can offer faster paths, which I have not estimated.

The other corrections that are given a number below are smaller. The dislocation's own pressure field attracts or repels vacancies with an energy that reaches $kT$ at 1.4 nm; using this as the capture radius would raise the speed from 1.6 to 1.9 nm/s. That is an overestimate, because the field repels vacancies on one side of the glide plane. Solving the steady diffusion equation with the drift in this field included gives an effective radius of 0.77 nm and a speed of 1.7 nm/s. The image force from a free surface 250 nm away is about 1.0 mN/m, some 2 % of $pb$. The pressure shortens $b$ by 0.09 %. The vibrational entropy of vacancy formation is omitted; it would multiply $c_0$, $h$ and $v$ by a common factor and leave the three forces unchanged. A shortage of jogs, the steps on the line where vacancies are absorbed, would slow the climb by an amount not computed here.

The pressure itself also responds. If the enclosure is rigid and no further thermal strain is added, a climb by $h$ of one dislocation per area $\pi R^2$ removes the volume fraction $bh/(\pi R^2)$. With a bulk modulus of 75 GPa, 100 nm of climb lowers the pressure by 11 MPa, or about 5 % of its initial value. The compression along $\mathbf b$, which drives the climb, falls by more, about 16 MPa, because the material is removed in that direction. This is plastic relaxation driven by the hydrostatic part of the stress, which step 4 excludes.

**What should be changed**

Step 3 should read: a hydrostatic pressure exerts no glide force on any dislocation, and a mechanical climb force $pb\sin\theta$ per length on a dislocation of character $\theta$. Step 4 then needs two conditions of its own. The pressure may be left out of a glide calculation within linear elasticity. It may be left out of the driving force for climb if the vacancies are in equilibrium with boundaries under the same pressure, and climb may be neglected altogether if diffusion is too slow for the time considered. In the first case the pressure still lowers the vacancy content, here by 27 %. The rate of diffusion-controlled climb driven by stress differences falls in the same proportion if the pressure leaves the vacancy mobility unchanged. The hot line with an outlet treated above, in which the free surface is the only source of vacancies, meets neither condition for climb. The numerical output below lists the values for the example.

## Computed values

```
INPUTS (rough typical values, Al line)
lattice parameter: 0.405 nm
shear modulus: 26 GPa
Poisson ratio: 0.345
pressure: 200 MPa
temperature: 500 K
vacancy formation energy: 0.67 eV
vacancy migration energy: 0.62 eV
V_rel / Omega: -0.35
vacancy diffusion prefactor: 0.1 cm2/s
cylinder radius R: 250 nm
MECHANICAL FORCE UNDER PRESSURE
Burgers vector length b: 0.2864 nm
atomic volume Omega: 0.01661 nm3
angle 90 deg: glide 0.000, climb 57.28 mN/m
angle 60 deg: glide 0.000, climb 49.60 mN/m
angle 30 deg: glide 0.000, climb 28.64 mN/m
angle 0 deg: glide 0.000, climb 0.00 mN/m
edge climb force: 0.05728 N/m
atoms counted in test slab: 72
work p*Omega per atom: 0.02073 eV
work p*V_f per vacancy: 0.01348 eV
kT: 0.04309 eV
VACANCIES AND TOTAL CLIMB FORCE
c0 at zero pressure: 1.765e-07
c, loaded boundaries: 1.291e-07
c, traction-free surface: 2.088e-07
total force just after loading: 37.23 mN/m
total force, loaded boundaries: 0.000 mN/m
total force, traction-free surface: 57.28 mN/m
stall distance, closed line: 0.0325 nm
vacancy diffusivity at 500 K: 5.632e-08 cm2/s
diffusion time R^2/D_v at 500 K: 0.0111 s
diffusion time R^2/D_v at 300 K: 162.7 s
core capture radius r_c = 2b: 0.5728 nm
climb speed with outlet, 500 K: 1.621 nm/s
climb distance considered: 100 nm
time for that distance, 500 K: 61.67 s
climb speed with outlet, 300 K: 5.621e-09 nm/s
NEGLECTED EFFECTS
unequal principal stresses: -230, -200, -170 MPa
largest glide force then: 5.846 mN/m
largest resolved shear then: 20.41 MPa
smallest climb force then: 51.55 mN/m
largest climb force then: 65.87 mN/m
image force at distance R: 1.036 mN/m
bulk modulus: 75.2 GPa
elastic shortening of b: 0.08865 %
vacancy attraction radius: 1.366 nm
climb speed with that radius: 1.892 nm/s
pressure relieved by the climb: 10.97 MPa
```
